# Airy electro-optic functions at a three-dimensional M₀ edge

**Conventions.** Light varies as $e^{-i\omega t}$, so absorption means $\mathrm{Im}\,\varepsilon>0$. The photon energy is $E=\hbar\omega$, the static field has magnitude $\mathcal E$, and $e>0$. $H$ with an argument is the unit step function. $\Delta\varepsilon$ is the dielectric function with the field minus that without it.

**Premises.** One valence and one conduction band are parabolic and isotropic, with reduced mass $\mu$ and gap $E_g$. The valence band is full and the conduction band empty. The field is uniform and leaves the gap and the momentum matrix element $p$ (its component along the light polarisation) unchanged. Electron–hole attraction, photon momentum and broadening are left out, and the part of the linear response resonant at $E\approx E_g$ is kept:

$$\varepsilon_{\rm res}(E)=\frac{2e^2\hbar^2|p|^2}{\varepsilon_0m_e^2E^2}\sum_n\frac{|\varphi_n(0)|^2}{E_g+W_n-E-i0^+}.$$

The factor 2 counts spin. $\varphi_n(\mathbf r)$ and $W_n$ are the states and energies of the relative motion, $\mathbf r=\mathbf r_e-\mathbf r_h$.

## Problem 1: Reduce the problem to one dimension

With the field along $z$, find the natural length and energy, and write $\Delta\varepsilon$ as an integral over a one-dimensional Green's function.

**Solution.** The relative motion obeys

$$H_{\rm rel}=-\frac{\hbar^2\nabla^2}{2\mu}+e\mathcal E z.$$

Set $z=\ell u$ and require that the kinetic and field terms have the same scale:

$$\ell=\left(\frac{\hbar^2}{2\mu e\mathcal E}\right)^{1/3},\qquad \hbar\theta=e\mathcal E\ell=\left(\frac{e^2\mathcal E^2\hbar^2}{2\mu}\right)^{1/3}.$$

For transverse wavevector $k$, define

$$x=\frac{E_g-E}{\hbar\theta},\qquad s=x+\frac{\hbar^2k^2}{2\mu\hbar\theta}.$$

The energy denominator becomes $\hbar\theta(-d^2/du^2+u+s-i0^+)$. Let $\gamma(s)$ be the value at $u=0$ of the solution of

$$\left(-\frac{d^2}{du^2}+u+s-i0^+\right)g(u)=\delta(u).$$

Since $\delta(z)=\delta(u)/\ell$, each $k$ contributes $\gamma(s)/(\ell\hbar\theta)$. The transverse sum is

$$\frac{d^2k}{4\pi^2}\to\frac{1}{4\pi}\frac{2\mu}{\hbar^2}\,\hbar\theta\,ds .$$

With $1/\ell=(2\mu/\hbar^2)^{1/2}(\hbar\theta)^{1/2}$, this gives

$$\Delta\varepsilon=\frac{B}{E^2}(\hbar\theta)^{1/2}\int_x^\infty[\gamma(s)-\gamma_0(s)]\,ds,$$

$$B=\frac{e^2\hbar^2|p|^2}{2\pi\varepsilon_0m_e^2}\left(\frac{2\mu}{\hbar^2}\right)^{3/2}.$$

Here $\gamma_0$ belongs to the same equation without the term $u$. Both integrals are cut off at a common upper limit, which goes to infinity after the subtraction.

## Problem 2: Find the two Green's functions

Determine $\gamma_0(s)$ and $\gamma(s)$.

**Solution.** Without the field, the solution is $e^{-\kappa|u|}/(2\kappa)$ with $\kappa=\sqrt{s-i0^+}$ and $\mathrm{Re}\,\kappa>0$. Hence

$$\gamma_0(s)=\begin{cases}1/(2\sqrt{s}), & s>0,\\ i/(2\sqrt{-s}), & s<0.\end{cases}$$

With the field, the solution that decays for $u\to+\infty$ is $\mathrm{Ai}(u+s)$. For $u\to-\infty$ take $O=\mathrm{Bi}+i\,\mathrm{Ai}$, which behaves as

$$O(y)\simeq\frac{e^{i(\zeta+\pi/4)}}{\sqrt\pi\,(-y)^{1/4}},\qquad \zeta=\tfrac23(-y)^{3/2}.$$

Replacing $y$ by $y-i\eta$ with small $\eta>0$ gives $\zeta$ a positive imaginary part that grows with $-y$, so $O$ decays as the $-i0^+$ requires.

Joining the two solutions at $u=0$ gives $\pi\,\mathrm{Ai}(u+s)O(s)$ on the right and $\pi\,\mathrm{Ai}(s)O(u+s)$ on the left. The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}=1/\pi$ makes the slope jump by $-1$, as the delta function demands. Therefore

$$\gamma(s)=\pi\,\mathrm{Ai}(s)\,[\mathrm{Bi}(s)+i\,\mathrm{Ai}(s)].$$

## Problem 3: Integrate to obtain F and G

Write $\int_x^\infty(\gamma-\gamma_0)\,ds=G(x)+iF(x)$ and find both functions.

**Solution.** From $\mathrm{Ai}''=s\mathrm{Ai}$ and $\mathrm{Bi}''=s\mathrm{Bi}$,

$$\frac{d}{ds}\left[\mathrm{Ai}'^2-s\mathrm{Ai}^2\right]=-\mathrm{Ai}^2,$$

$$\frac{d}{ds}\left[\mathrm{Ai}'\mathrm{Bi}'-s\mathrm{Ai}\mathrm{Bi}\right]=-\mathrm{Ai}\mathrm{Bi}.$$

*Imaginary part.* The first bracket vanishes at infinity. The zero-field term contributes $\int_x^0ds/(2\sqrt{-s})=\sqrt{-x}$ when $x<0$, and nothing when $x>0$. Thus

$$F(x)=\pi[\mathrm{Ai}'^2(x)-x\mathrm{Ai}^2(x)]-\sqrt{-x}\,H(-x).$$

*Real part.* At a large upper limit $S$, $\pi$ times the second bracket tends to $-\sqrt S$. The field integral is therefore $\pi[\mathrm{Ai}'\mathrm{Bi}'-x\mathrm{Ai}\mathrm{Bi}]+\sqrt S$, up to terms that vanish as $S\to\infty$. The zero-field integral is $\sqrt S-\sqrt x\,H(x)$. Subtraction removes $\sqrt S$:

$$G(x)=\pi[\mathrm{Ai}'(x)\mathrm{Bi}'(x)-x\mathrm{Ai}(x)\mathrm{Bi}(x)]+\sqrt x\,H(x).$$

The result is

$$\boxed{\Delta\varepsilon=\frac{B}{E^2}(\hbar\theta)^{1/2}\,[G(x)+iF(x)]}$$

At the edge, $\mathrm{Bi}'(0)=-\sqrt3\,\mathrm{Ai}'(0)$, so $G(0)=-\sqrt3\,F(0)$.

## Problem 4: Go far below the gap

Find the leading forms of $F$ and $G$ for $x\to+\infty$.

**Solution.** For $x>0$, $F'(x)=-\pi\mathrm{Ai}^2(x)$, and the Airy asymptotics give

$$\pi\mathrm{Ai}^2(x)\simeq\frac{e^{-4x^{3/2}/3}}{4\sqrt x}.$$

The function $e^{-4x^{3/2}/3}/(8x)$ has minus this expression as its leading derivative. Both it and $F$ vanish at infinity, so l'Hôpital's rule gives

$$F(x)\simeq\frac{e^{-4x^{3/2}/3}}{8x}.$$

For $G$, the product $y=\pi\mathrm{Ai}\mathrm{Bi}$ obeys $y'''=4sy'+2y$. Insert

$$y=\frac{1}{2\sqrt s}\left(1+\frac{a}{s^3}+\dots\right).$$

The terms in $s^{-7/2}$ require $12a=15/8$, hence $a=5/32$. The leading term of $y$ cancels against $\gamma_0$, leaving

$$G(x)\simeq\int_x^\infty\frac{5}{64}s^{-7/2}\,ds=\frac{x^{-5/2}}{32}.$$

The change in absorption thus falls exponentially below the gap, while the change in the real part falls as a power.

## Problem 5: Apply the result to a GaN depletion layer

A depletion layer in wurtzite GaN has its largest field, 5 × 10⁵ V/cm, along the $c$ axis. Find $\Delta\varepsilon$ at that plane for photon energies at the gap and 100 meV to either side.

**Inputs.** The compiled gap is 3.44 eV at 300 K (Wing 2021), and the compiled static dielectric constant parallel to $c$ is 10.4 at 300 K (Ioffe Institute). The model further uses an assumed isotropic reduced mass $\mu=$ 0.2 $m_e$, an assumed momentum energy $E_p=2|p|^2/m_e=$ 15 eV and an assumed uniform density of ionised donors $N=$ 10¹⁷ cm⁻³.

**Solution.** First compare the field's variation with the length $\ell$. In a fully depleted layer, Poisson's equation makes the field fall linearly to zero over

$$w=\frac{\varepsilon_s\varepsilon_0\mathcal E}{eN},$$

which is 287 nm. The scales of Problem 1 are $\ell=$ 1.56 nm and $\hbar\theta=$ 78.1 meV. Over one length $\ell$ the field changes by 0.543 %, less than one percent, and the uniform-field result is applied with the local field.

Next find the prefactor. Inserting $E_p$ and $\ell$ into $B$ gives

$$B(\hbar\theta)^{1/2}=\frac{e^2}{4\pi\varepsilon_0\ell}\,\frac{2\mu}{m_e}\,E_p .$$

At $E=E_g$, division by $E^2$ yields the dimensionless amplitude 0.467. Evaluating $F$, $G$ and the prefactor at each photon energy gives:

| $E-E_g$ (meV) | $x$ | $G(x)$ | $F(x)$ | $\mathrm{Re}\,\Delta\varepsilon$ | $\mathrm{Im}\,\Delta\varepsilon$ |
|---|---|---|---|---|---|
| −100 | 1.28 | 0.0160 | 0.0104 | 0.00794 | 0.00513 |
| 0 | 0 | −0.365 | 0.210 | −0.170 | 0.0984 |
| +100 | −1.28 | 0.166 | 0.0169 | 0.0731 | 0.00747 |

In the first row the zero-field model has no absorption, so its $\mathrm{Im}\,\Delta\varepsilon$ is the whole interband absorption of the model: the Franz–Keldysh tail.

Finally, test the forms of Problem 4 at 300 meV below the gap, where $x=$ 3.84:

- $F=$ 1.31 × 10⁻⁶, against 1.42 × 10⁻⁶ from the leading form.
- $G=$ 0.00112, against 0.00108 from the leading form.

At this photon energy $G$ exceeds $F$ by more than a factor of one hundred, so in the model the field acts on the real part of $\varepsilon$ far more than on the imaginary part.